# Peak efficiency and universal curve of the ABC model

*Office hours. The device under discussion is a blue light-emitting diode with one InGaN quantum well.*

## What is assumed

**Lecturer:** Let the well have thickness $d$ and a uniform electron density $n$. The premises are these.

1. The hole density $h$ equals $n$.
2. The well loses carriers by defect recombination, spontaneous radiative recombination and Auger recombination, with a total rate per volume
$$R = An + Bn^2 + Cn^3 .$$
3. $A$, $B$ and $C$ are positive and do not depend on $n$.
4. The state is steady, and every electron that passes through the device recombines in the well.
5. A fixed fraction $\chi$ of the emitted photons leaves the device, and their mean energy is fixed.

The internal quantum efficiency is the radiative share of the recombination:
$$\eta = \frac{Bn^2}{An+Bn^2+Cn^3} = \frac{Bn}{A+Bn+Cn^2}.$$
The second form follows on division by $n>0$.

**Student:** I object to the first term. A defect has to capture an electron and a hole, so why is the rate not proportional to $n^2$?

**Lecturer:** Take the Shockley–Read–Hall rate for one defect level in steady state,
$$R_{\rm SRH}=\frac{nh-n_i^2}{\tau_h(n+n_1)+\tau_e(h+h_1)} .$$
Here $n_i$ is the intrinsic density, $\tau_e$ and $\tau_h$ are the capture lifetimes, and $n_1$ and $h_1$ are the densities that belong to a Fermi level at the defect level. Set $h=n$ and drop $n_i$, $n_1$ and $h_1$ against $n$, which is part of premise 2. Then
$$R_{\rm SRH}=\frac{n^2}{(\tau_h+\tau_e)\,n}=\frac{n}{\tau_e+\tau_h},\qquad A=\frac{1}{\tau_e+\tau_h}.$$
The numerator does contain both carriers, but the denominator removes one power of $n$.

**Student:** And the other two powers?

**Lecturer:** Radiative recombination needs one electron and one hole, so its rate is $Bnh=Bn^2$. An Auger event needs a third carrier, which is either an electron or a hole. Its rate is $C_e n^2h+C_h nh^2=(C_e+C_h)n^3$, so $C=C_e+C_h$.

## Where the efficiency peaks

**Student:** I would differentiate $\eta$ and set the result to zero. But that finds a stationary point, and I want to know that it is the highest point of the whole curve.

**Lecturer:** Then use the reciprocal:
$$\frac1\eta = 1+\frac1B\left(\frac An+Cn\right).$$
Both terms in the bracket are positive, so we can complete a square:
$$\frac An+Cn=\left(\sqrt{\frac An}-\sqrt{Cn}\right)^2+2\sqrt{AC}.$$
The cross term of the square is $-2\sqrt{(A/n)(Cn)}=-2\sqrt{AC}$, and the last term cancels it. The square is never negative, and it vanishes if and only if $A/n=Cn$. Thus $1/\eta$ has a single lowest point over all $n>0$, at
$$n_0=\sqrt{\frac AC}.$$
Since $\eta$ is positive, the lowest $1/\eta$ is the highest $\eta$.

**Student:** Does my derivative agree?

**Lecturer:** The quotient rule gives
$$\frac{d\eta}{dn}=\frac{B(A+Bn+Cn^2)-Bn(B+2Cn)}{(A+Bn+Cn^2)^2}=\frac{B(A-Cn^2)}{(A+Bn+Cn^2)^2}.$$
It is positive below $n_0$ and negative above it, so the efficiency rises up to $n_0$ and falls beyond it.

**Student:** Now the height of the peak.

**Lecturer:** At $n_0$ the square is zero, so
$$\frac1{\eta_{\max}}=1+\frac{2\sqrt{AC}}{B}.$$
Define the dimensionless number
$$Q=\frac{B}{\sqrt{AC}} .$$
Then $1/\eta_{\max}=1+2/Q$, or
$$\boxed{\eta_{\max}=\frac{Q}{Q+2}\quad\text{at}\quad n_0=\sqrt{A/C}.}$$

**Student:** $B$ is missing from $n_0$. Surely a well that radiates better should reach its peak at a different drive.

**Lecturer:** At a different current, but at the same density. The condition $A/n=Cn$ says that the defect rate $An$ equals the Auger rate $Cn^3$, and $B$ has no part in that balance. The current density does contain $B$. By premise 4, with $q$ the elementary charge,
$$J=qd\,(An+Bn^2+Cn^3).$$
At the peak, $Cn_0^3=An_0$. Also $Bn_0/A=B/\sqrt{AC}=Q$, so $Bn_0^2=QAn_0$. Therefore
$$J_0=qd\,An_0\,(Q+2).$$
With $A$ and $C$ held fixed, a larger $B$ raises $Q$, and with it both $J_0$ and $\eta_{\max}$.

## From density to light output

**Student:** I cannot put a density meter into the well. What use is a curve against $n$?

**Lecturer:** Replace $n$ by the light output. By premise 5 the output power is $P=\kappa Bn^2$, where the constant $\kappa$ collects the volume of the well, the fraction $\chi$ and the mean photon energy. Let $P_0$ be the output at the density $n_0$, and define
$$p=\frac{P}{P_0}=\frac{\kappa Bn^2}{\kappa Bn_0^2}=\left(\frac{n}{n_0}\right)^2 .$$

**Student:** So $p$ is the output divided by its maximum, and it cannot exceed 1?

**Lecturer:** No. $P_0$ is the output at the peak of the *efficiency*. The output $\kappa Bn^2$ itself goes on rising with $n$, so $p$ runs through all positive values, and $p=1$ marks the efficiency peak.

Both densities are positive, so $n=n_0\sqrt p$. Insert this into the reciprocal efficiency:
$$\frac1\eta=1+\frac{A}{Bn_0}\,\frac1{\sqrt p}+\frac{Cn_0}{B}\,\sqrt p .$$
The two coefficients are
$$\frac{A}{Bn_0}=\frac AB\sqrt{\frac CA}=\frac{\sqrt{AC}}{B}=\frac1Q,\qquad
\frac{Cn_0}{B}=\frac CB\sqrt{\frac AC}=\frac{\sqrt{AC}}{B}=\frac1Q .$$
They are equal, and so
$$\boxed{\frac1\eta=1+\frac{p^{1/2}+p^{-1/2}}{Q}.}$$

**Student:** There is still a $Q$ in it. Two devices with different $Q$ have different curves, so I don't see what is universal.

**Lecturer:** Move $Q$ to the left:
$$Q\left(\frac1\eta-1\right)=p^{1/2}+p^{-1/2}.$$
The right-hand side contains no coefficient of the device. Every device that obeys the premises falls on this one curve once its loss ratio $1/\eta-1$ is multiplied by its own $Q$. The efficiency $\eta(p)$ itself forms a family with one parameter instead of three.

**Student:** What does $Q$ do to the shape of $\eta(p)$?

**Lecturer:** It sets the width as well as the height. Write $s=p^{1/2}+p^{-1/2}$ and ask where $\eta=\eta_{\max}/2$. Then
$$1+\frac sQ=2\left(1+\frac2Q\right)\quad\Rightarrow\quad s=Q+4 .$$
With $x=\sqrt p$ this reads $x^2-(Q+4)x+1=0$, whose roots are
$$x_\pm=\frac{Q+4\pm\sqrt{(Q+2)(Q+6)}}{2},\qquad x_+x_-=1 .$$
The upper root grows with $Q$ and the lower one shrinks, so a larger $Q$ gives a peak that is both higher and broader in $p$.

**Student:** You used constant coefficients throughout. Where would the argument break if $B$ varied with density?

**Lecturer:** Already at the peak. The reciprocal efficiency would be
$$\frac1\eta=1+\frac1{B(n)}\left(\frac An+Cn\right).$$
At $n=\sqrt{A/C}$ the bracket is stationary, but the factor $1/B(n)$ is not, unless $dB/dn=0$ there. So the peak need no longer lie at $\sqrt{A/C}$. The step $p=(n/n_0)^2$ would fail too, because the ratio of outputs would keep a factor $B(n)/B(n_0)$.

## Symmetry, and why the current axis hides it

**Student:** Exchanging $p$ and $1/p$ leaves the formula unchanged. So on a logarithmic axis the efficiency curve should be a mirror image of itself about its peak. Does that hold if I plot it against current?

**Lecturer:** It holds against $\ln p$, because $s=2\cosh\!\left(\tfrac12\ln p\right)$ is even in $\ln p$. To see what happens against current, insert $n=n_0\sqrt p$ into $J$, and use $Bn_0^2=QAn_0$ and $Cn_0^3=An_0$:
$$J=qd\,An_0\left(p^{1/2}+Qp+p^{3/2}\right).$$
Divide by $J_0$:
$$j(p)=\frac{J}{J_0}=\frac{p^{1/2}+Qp+p^{3/2}}{Q+2}=p\,\frac{Q+s}{Q+2}=p\,\frac{\eta_{\max}}{\eta}.$$
The last step uses $\eta=Q/(Q+s)$. Since $s$ is the same for $p$ and $1/p$,
$$j(1/p)=\frac1p\,\frac{\eta_{\max}}{\eta},\qquad j(p)\,j(1/p)=\left(\frac{\eta_{\max}}{\eta}\right)^2 .$$
Mirror symmetry in $\ln J$ about the peak would require this product to be 1. It exceeds 1 for every $p\neq1$, so the symmetry is lost on the current axis.

**Student:** If the two mirror points have equal efficiency, is the physics the same at both?

**Lecturer:** The two loss channels together take the same share $1-\eta$ of $R$ at both points, but they trade their shares. The shares of defect and Auger recombination in $R$ are
$$f_A=\frac{An}{R}=\eta\,\frac{A}{Bn}=\frac{\eta}{Q\sqrt p},\qquad
f_C=\frac{Cn^3}{R}=\eta\,\frac{Cn}{B}=\frac{\eta\sqrt p}{Q}.$$
Replacing $p$ by $1/p$ turns one into the other.

## Finding $Q$ without knowing the extraction

**Student:** A detector outside the device gives me the external efficiency. I do not know $\chi$, so I do not know $\eta$. Hasn't the formula become useless?

**Lecturer:** Under premises 4 and 5 the external efficiency is $\chi\eta$, with the same $\chi$ at every drive. Take its ratio to the peak value:
$$r=\frac{\chi\eta}{\chi\eta_{\max}}=\frac{\eta}{\eta_{\max}}=\frac{Q+2}{Q+s}.$$
The unknown $\chi$ has cancelled. Multiply out and collect $Q$:
$$r(Q+s)=Q+2\quad\Rightarrow\quad Q=\frac{rs-2}{1-r}\qquad(p\neq1).$$
One relative reading away from the peak, together with the position of the peak, fixes $Q$. Then $\eta_{\max}=Q/(Q+2)$ is an absolute number.

**Student:** With many readings I would rather draw a straight line.

**Lecturer:** Plot
$$\frac1r=\frac{Q}{Q+2}+\frac{s}{Q+2}$$
against $s$. The slope is $1/(Q+2)$, and the intercept at $s=0$ is $\eta_{\max}$ itself. The data lie at $s\ge2$, because $s-2=(p^{1/4}-p^{-1/4})^2\ge0$, so the intercept is reached by extrapolation.

**Student:** Can I then work back to $A$, $B$ and $C$?

**Lecturer:** Not from this line alone. Multiply $A$ by some factor $\lambda$ and divide $C$ by it. The product $AC$ stays the same, so $Q$ and the whole curve $\eta(p)$ stay the same, while $n_0$ changes by the factor $\lambda$.

## A blue InGaN well in numbers

**Student:** Put numbers in. I want to see the efficiency at the peak and well beyond it.

**Lecturer:** Take a model of a blue InGaN single quantum well with these assumed parameters:

| Quantity | Assumed value |
|---|---|
| $A$ | 5 × 10⁶ s⁻¹ |
| $B$ | 2 × 10⁻¹¹ cm³ s⁻¹ |
| $C$ | 10⁻³⁰ cm⁶ s⁻¹ |
| $d$ | 3 nm |

The results describe this model well. First the peak:

- $n_0=\sqrt{A/C}$ = 2.24 × 10¹⁸ cm⁻³
- $Q=B/\sqrt{AC}$ = 8.94
- $\eta_{\max}=Q/(Q+2)$ = 0.817
- $J_0=qd\,An_0(Q+2)$ = 5.88 A cm⁻²

Now drive the device until it emits 16 times the light it emits at the peak.

**Student:** Then $\sqrt p$ = 4.00 and $s$ = 4.25. The universal curve gives $\eta=1/(1+s/Q)$ = 0.678.

**Lecturer:** And the current density is $J=J_0\,p\,\eta_{\max}/\eta$ = 113 A cm⁻². That is 19.3 times $J_0$, for 16 times the light.

**Student:** Which channel takes the missing carriers?

**Lecturer:** The shares are $f_A$ = 0.0189 and $f_C$ = 0.303, so Auger recombination is the larger loss here. At the mirror point, where the output is $P_0$ divided by 16, the efficiency is again 0.678, but the shares are exchanged and defects are the larger loss. The current density there is 0.443 A cm⁻².

**Student:** Suppose I had been given the relative efficiency alone.

**Lecturer:** It would read $r=\eta/\eta_{\max}$ = 0.829 at $p$ = 16. Then $Q=(rs-2)/(1-r)$ = 8.94, and $Q/(Q+2)$ = 0.817. The peak internal efficiency of the model well is recovered without $A$, $B$, $C$ or $\chi$ being known separately.